# Folding the doubles: CC2, CIS(D∞), ADC(2) and CIS(D) as one singles problem

## 1. Premises and notation

I want to reduce four models for excitation energies to one equation in the space of single excitations, and then find the order of perturbation theory at which they part.

**Reference.** The state $|0\rangle$ is a closed-shell Hartree–Fock determinant in a finite basis of real canonical spin orbitals. The indices $i,j,k,l$ are occupied, $a,b,c,e$ virtual and $p,q,r,s$ general. Every virtual orbital energy lies above every occupied one.

**Partitioning.** I measure energies from the Hartree–Fock energy and write

$$H=F+\lambda\Phi,\qquad F=\sum_p\varepsilon_p\{a_p^\dagger a_p\},\qquad \Phi=\tfrac14\sum_{pqrs}\langle pq\|rs\rangle\{a_p^\dagger a_q^\dagger a_sa_r\}.$$

Braces denote normal order with respect to $|0\rangle$, and $\langle pq\|rs\rangle$ is the antisymmetrised repulsion integral. The physical Hamiltonian has $\lambda=1$. "Order" means the power of $\lambda$ at fixed orbitals and orbital energies.

**Excitations.** The labels $\mu,\nu$ denote singles, $\tau_\mu=a_a^\dagger a_i$. The label $\kappa$ denotes doubles, $\tau_\kappa=a_a^\dagger a_b^\dagger a_ja_i$ with $i<j$ and $a<b$. The states $|\mu\rangle=\tau_\mu|0\rangle$ and $|\kappa\rangle=\tau_\kappa|0\rangle$ are orthonormal, and every transpose below refers to this basis. Excitation operators commute with one another, and

$$[F,\tau_\mu]=d_\mu\tau_\mu,\qquad [F,\tau_\kappa]=\Delta_\kappa\tau_\kappa,\tag{1}$$

with $d_\mu=\varepsilon_a-\varepsilon_i$ and $\Delta_\kappa=\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j$. I write $d$ and $\Delta$ for the diagonal matrices of these positive numbers. Adapting the basis to spin and spatial symmetry is an orthogonal transformation among states of equal orbital-energy difference, so it keeps $d$ and $\Delta$ diagonal and commutes with transposition.

Two rules will remove most terms. The first is Brillouin's theorem, $\langle\mu|\Phi|0\rangle=0$, which I use together with $\langle0|\Phi|0\rangle=0$. The second is rank counting: an excitation operator of rank $m$, acting to the left on a bra of rank $n$, gives a bra of rank $n-m$, or zero if $m>n$. In particular $\langle\mu|\tau_\nu=\delta_{\mu\nu}\langle0|$ and $\langle\mu|\tau_\kappa=0$.

Finally I define

$$W_{\mu\nu}=\langle\mu|\Phi|\nu\rangle,\qquad B_{\mu\kappa}=\langle\mu|\Phi|\kappa\rangle,\qquad M=d+\lambda W.$$

The symmetric matrix $M$ is the matrix of configuration interaction with singles (CIS).

## 2. The CC2 equations and their Jacobian

Let $T_1=\sum_\mu t_\mu\tau_\mu$ and $T_2=\sum_\kappa t_\kappa\tau_\kappa$, and let a tilde denote the transformation $\tilde H=e^{-T_1}He^{T_1}$. The approximate coupled-cluster model CC2 is defined by

$$\Omega_\mu=\langle\mu|\tilde H+[\tilde H,T_2]|0\rangle=0,\qquad \Omega_\kappa=\langle\kappa|\tilde H+[F,T_2]|0\rangle=0.$$

By (1), $[F,T_1]=\sum_\mu d_\mu t_\mu\tau_\mu$. This commutes with $T_1$, so the commutator series stops and $\tilde F=F+\sum_\mu d_\mu t_\mu\tau_\mu$. The added term has no doubles projection, and $[\tilde F,T_2]=\sum_\kappa\Delta_\kappa t_\kappa\tau_\kappa$ has no singles projection. The equations become

$$\Omega_\mu=d_\mu t_\mu+\lambda\langle\mu|\tilde\Phi+[\tilde\Phi,T_2]|0\rangle=0,\qquad \Omega_\kappa=\Delta_\kappa t_\kappa+\lambda\langle\kappa|\tilde\Phi|0\rangle=0.\tag{2}$$

The CC2 excitation energies are defined as the eigenvalues of the Jacobian $A=\partial\Omega/\partial t$ at the solution of (2). Since the excitation operators commute, $\partial\tilde\Phi/\partial t_\nu=[\tilde\Phi,\tau_\nu]$. Differentiation gives four blocks, with S for singles and D for doubles:

$$\begin{aligned}
(A_{SS})_{\mu\nu}&=d_\mu\delta_{\mu\nu}+\lambda\langle\mu|[\tilde\Phi,\tau_\nu]+[[\tilde\Phi,\tau_\nu],T_2]|0\rangle,\\
(A_{SD})_{\mu\kappa}&=\lambda\langle\mu|[\tilde\Phi,\tau_\kappa]|0\rangle,\\
(A_{DS})_{\kappa\nu}&=\lambda\langle\kappa|[\tilde\Phi,\tau_\nu]|0\rangle,\\
A_{DD}&=\Delta .
\end{aligned}\tag{3}$$

The last block is diagonal because $T_2$ enters the doubles equation through its commutator with $F$, and the orbitals are canonical.

I also need the orders of the amplitudes. At $\lambda=0$ the solution is $t=0$, and the Jacobian there is diagonal with positive entries. The implicit function theorem then gives a unique analytic branch through that point, which is the branch I use.

In first order Brillouin's theorem makes the singles vanish, so $T_1=O(\lambda^2)$ and $\tilde\Phi=\Phi+O(\lambda^2)$. The doubles equation then gives

$$T_2=\lambda\bar T+O(\lambda^3),\qquad \bar T=\sum_\kappa\bar t_\kappa\tau_\kappa,\qquad \bar t_\kappa=-\frac{\langle\kappa|\Phi|0\rangle}{\Delta_\kappa}.\tag{4}$$

The $\bar t_\kappa$ are the first-order Møller–Plesset amplitudes, and $E_2=\langle0|\Phi\bar T|0\rangle$ is the second-order ground-state energy. The $\lambda^2$ term of the singles equation is $d_\mu t_\mu^{(2)}+\langle\mu|\Phi\bar T|0\rangle=0$. Hence

$$T_1=\lambda^2T_1^{(2)}+O(\lambda^3),\qquad t^{(2)}=-d^{-1}B\bar t.\tag{5}$$

## 3. Folding

I split a right eigenvector of $A$ into a singles part $r$ and a doubles part $q$:

$$A_{SS}r+A_{SD}q=\omega r,\qquad A_{DS}r+\Delta q=\omega q.$$

Suppose $\omega$ differs from every $\Delta_\kappa$. The second equation is then solved by division, element by element:

$$q=-(\Delta-\omega)^{-1}A_{DS}\,r.$$

Inserting this in the first equation gives the folded problem

$$A_{\rm eff}(\omega)\,r=\omega r,\qquad A_{\rm eff}(\omega)=A_{SS}-A_{SD}(\Delta-\omega)^{-1}A_{DS}.\tag{6}$$

No eigenvalue away from the $\Delta_\kappa$ is lost, because $r=0$ would force $q=0$. None is gained, because any solution of (6), completed with the $q$ above, satisfies both block equations. The folding used nothing about $A$ except its doubles block, so it applies to every matrix with $A_{DD}=\Delta$.

The same matrix governs the ground-state singles. If I solve the second equation of (2) for $t_\kappa$ as a function of the singles, its derivative is $\partial t_\kappa/\partial t_\nu=-(\Delta^{-1}A_{DS})_{\kappa\nu}$. By the chain rule, the total derivative of the singles residual is

$$\frac{{\rm d}\Omega_\mu}{{\rm d}t_\nu}=\left(A_{SS}-A_{SD}\Delta^{-1}A_{DS}\right)_{\mu\nu}=A_{\rm eff}(0)_{\mu\nu}.$$

At $T_1=0$ that residual is $\lambda^2B\bar t$. If $A_{\rm eff}(0)$, evaluated at $T_1=0$, is invertible, the first Newton step for the singles is

$$t^{\rm N}=-\lambda^2A_{\rm eff}(0)^{-1}B\bar t.\tag{7}$$

This is (5) with $d$ replaced by $A_{\rm eff}(0)$. A small eigenvalue of the folded matrix therefore amplifies the component of the step along the corresponding eigenvector.

## 4. Setting $T_1=0$: CIS(D∞)

I define CIS(D∞) as the eigenvalue problem of (3) with $T_1=0$ and with $T_2$ solving the doubles equation at $T_1=0$, that is, $T_2=\lambda\bar T$. I take the blocks in turn.

**Coupling blocks.** Since $\langle\mu|\tau_\kappa=0$,

$$\langle\mu|[\Phi,\tau_\kappa]|0\rangle=B_{\mu\kappa}.$$

In the other block,

$$\langle\kappa|[\Phi,\tau_\nu]|0\rangle=\langle\kappa|\Phi|\nu\rangle-\langle\kappa|\tau_\nu\Phi|0\rangle=B_{\nu\kappa}.$$

The subtracted term vanishes by Brillouin's theorem, because $\langle\kappa|\tau_\nu$ is a singles bra or zero. The two coupling blocks are thus transposes of each other.

**Singles block.** The single commutator gives $W_{\mu\nu}-\delta_{\mu\nu}\langle0|\Phi|0\rangle=W_{\mu\nu}$. The double commutator is

$$[[\Phi,\tau_\nu],\bar T]=\Phi\tau_\nu\bar T-\tau_\nu\Phi\bar T-\bar T\Phi\tau_\nu+\bar T\tau_\nu\Phi.$$

The last two terms vanish against $\langle\mu|$ by rank counting. The first two define

$$X_{\mu\nu}=\langle\mu|\Phi\bar T|\nu\rangle-\delta_{\mu\nu}E_2.\tag{8}$$

Collecting the blocks, I have

$$A^{\infty}=\begin{pmatrix}M+\lambda^2X&\lambda B\\ \lambda B^{\mathsf T}&\Delta\end{pmatrix},\tag{9}$$

and its folded form is

$$A^\infty_{\rm eff}(\omega)=M+\lambda^2Y(\omega),\qquad Y(\omega)=X-B(\Delta-\omega)^{-1}B^{\mathsf T}.\tag{10}$$

Any asymmetry of $A^\infty$ sits in $X$, so I write $X$ in orbitals. For a singles vector with coefficients $r_i^a$, the triply excited state $\bar T\sum_\nu r_\nu|\nu\rangle$ has the antisymmetric coefficients

$$C_{ikl}^{ace}=P(i/kl)\,P(a/ce)\,r_i^a\,\bar t_{kl}^{ce}.$$

Here $P(i/kl)$ is the identity minus the exchange of $i$ with $k$ minus the exchange of $i$ with $l$. By the Slater–Condon rules, $\Phi$ maps this state onto the single $i\to a$ with the coefficient $\frac14\sum_{klce}\langle kl\|ce\rangle C_{ikl}^{ace}$.

The nine terms of $C$ fall into four groups. The term without exchange gives $E_2r_i^a$ and cancels the second term of (8). The four terms with both a hole and a particle exchanged are equal after relabelling. So are the two with a hole exchanged, and the two with a particle exchanged. The result is

$$X_{ia,jb}=\sum_{kc}\bar t_{ik}^{ac}\langle jk\|bc\rangle-\frac{\delta_{ab}}2\sum_{kce}\bar t_{ik}^{ce}\langle jk\|ce\rangle-\frac{\delta_{ij}}2\sum_{klc}\bar t_{kl}^{ac}\langle kl\|bc\rangle.\tag{11}$$

In each sum the row indices sit on the amplitude, which carries an energy denominator, and the column indices sit on the bare integral. Transposition changes the denominators, so $X$ need not be symmetric.

For two electrons there are no triples. Then $\bar T|\nu\rangle=0$, and (8) gives $X_{\mu\nu}=-E_2\delta_{\mu\nu}$, which is symmetric.

## 5. ADC(2) is the symmetric part

I define the algebraic diagrammatic construction (ADC) through intermediate states, so that its relation to (9) is something to prove. Let $|\Psi_0\rangle=|0\rangle+\lambda\bar T|0\rangle+O(\lambda^2)$ be the normalised ground state, with energy $E_0$. The singles precursors are

$$|\mu^\#\rangle=\tau_\mu|\Psi_0\rangle-|\Psi_0\rangle\langle\Psi_0|\tau_\mu|\Psi_0\rangle,$$

and they are orthonormalised symmetrically. The states $\tau_\kappa|\Psi_0\rangle$ are orthogonalised to $|\Psi_0\rangle$ and to the singles states, and then orthonormalised symmetrically among themselves. ADC(2) is the matrix of $H-E_0$ in this basis, with the singles block kept through second order, the coupling through first order and the doubles block in zeroth order.

**Overlap.** Through first order $|\Psi_0\rangle$ contains ranks 0 and 2. The operator $\tau_\mu$ changes the rank by one, so $\langle\Psi_0|\tau_\mu|\Psi_0\rangle=O(\lambda^2)$, and the projection alters the precursor overlap at $O(\lambda^4)$. The operator $\tau_\mu^\dagger\tau_\nu$ conserves the rank, so the overlap has no first-order term. Thus

$$\Gamma_{\mu\nu}=\langle\mu^\#|\nu^\#\rangle=\delta_{\mu\nu}+\lambda^2\gamma_{\mu\nu}+O(\lambda^3),$$

with a symmetric matrix $\gamma$.

**Hamiltonian.** Because $(H-E_0)|\Psi_0\rangle=0$, the projections drop out and

$$Q_{\mu\nu}=\langle\mu^\#|H-E_0|\nu^\#\rangle=\langle\Psi_0|\tau_\mu^\dagger[H,\tau_\nu]|\Psi_0\rangle.$$

By (1), the part from $F$ is $(\Gamma d)_{\mu\nu}+O(\lambda^4)$. The part from $\lambda\Phi$ gives $\lambda W_{\mu\nu}$ in first order and two terms in second order:

$$\langle\mu|[\Phi,\tau_\nu]\bar T|0\rangle+\langle0|\bar T^\dagger\tau_\mu^\dagger[\Phi,\tau_\nu]|0\rangle.$$

The first term is $X_{\mu\nu}$ of (8). In the second the bra is a triple. The commutator of a two-body with a one-body operator is at most a two-body operator and cannot create a triple from $|0\rangle$, so this term vanishes. Therefore

$$Q=M+\lambda^2(X+\gamma d)+O(\lambda^3).$$

**Orthonormalisation.** With $\Gamma^{-1/2}=1-\frac12\lambda^2\gamma+O(\lambda^3)$,

$$\Gamma^{-1/2}Q\,\Gamma^{-1/2}=M+\lambda^2\left(X+\tfrac12[\gamma,d]\right)+O(\lambda^3).$$

The left side is symmetric for every $\lambda$, so the coefficient of $\lambda^2$ equals its own symmetric part. The commutator of the symmetric matrices $\gamma$ and $d$ is antisymmetric and adds nothing to that part. It follows that

$$X+\tfrac12[\gamma,d]=\tfrac12\left(X+X^{\mathsf T}\right),\qquad X-X^{\mathsf T}=[d,\gamma].\tag{12}$$

The asymmetry of CIS(D∞) is thus fixed by the second-order overlap of the precursors.

**Remaining blocks.** By rank counting, the overlap of $\tau_\kappa|\Psi_0\rangle$ with a singles precursor is $O(\lambda^2)$, and the overlap matrix of the doubles is $1+O(\lambda^2)$. The component along $|\Psi_0\rangle$ is annihilated by $H-E_0$. Through first order the coupling is therefore $\lambda\langle\kappa|[\Phi,\tau_\nu]|0\rangle=\lambda B_{\nu\kappa}$, as in section 4. In zeroth order the doubles block is $\Delta$.

The coupling and doubles blocks are those of (9), and symmetrising (9) leaves them unchanged. I conclude that

$$A^{\rm ADC(2)}=\tfrac12\left(A^\infty+A^{\infty\,\mathsf T}\right).\tag{13}$$

Its folded form is (10) with $X$ replaced by $\frac12(X+X^{\mathsf T})$. The matrix being symmetrised is the Jacobian at $T_1=0$, not the CC2 Jacobian with converged singles.

## 6. CIS(D) is the first iterate

Let $Mu=\omega_{\rm CIS}u$ with $u^{\mathsf T}u=1$, and write $|u\rangle=\sum_\mu u_\mu|\mu\rangle$. CIS(D) is defined by adding two pieces to this state. One is the set of doubles with coefficients

$$q_\kappa=-\frac{\lambda\langle\kappa|\Phi|u\rangle}{\Delta_\kappa-\omega_{\rm CIS}}.$$

The other is the set of triples $\lambda\bar T|u\rangle$. Their couplings to $|u\rangle$ are added to the energy, and the second-order ground-state energy is subtracted:

$$\omega_{\rm CIS(D)}=\omega_{\rm CIS}+\lambda\sum_\kappa\langle u|\Phi|\kappa\rangle q_\kappa+\lambda^2\langle u|\Phi\bar T|u\rangle-\lambda^2E_2.$$

The sum over doubles equals $-\lambda^2u^{\mathsf T}B(\Delta-\omega_{\rm CIS})^{-1}B^{\mathsf T}u$. By (8), the last two terms equal $\lambda^2u^{\mathsf T}Xu$. Hence

$$\omega_{\rm CIS(D)}=\omega_{\rm CIS}+\lambda^2u^{\mathsf T}Y(\omega_{\rm CIS})u=u^{\mathsf T}A^\infty_{\rm eff}(\omega_{\rm CIS})\,u.\tag{14}$$

Now consider the iteration $\omega_{n+1}=r_n^{\mathsf T}A^\infty_{\rm eff}(\omega_n)r_n$, with $r_{n+1}$ a normalised right eigenvector of $A^\infty_{\rm eff}(\omega_n)$. Its fixed points solve (6). Equation (14) is its first energy when it starts from the CIS pair, with both the frequency and the vector held at their CIS values.

An antisymmetric matrix has zero expectation value in a real vector. The first iterate of the folded ADC(2) problem is therefore the same number.

## 7. Order-by-order comparison

I add one premise. The state of interest tends to a single $|\mu\rangle$ as $\lambda\to0$, and within its sector of spin and spatial symmetry $d_\mu$ is a nondegenerate eigenvalue of $F$. There is then a fixed interval about $d_\mu$ that contains no other $d_\nu$ and no $\Delta_\kappa$ of that sector. On this interval $Y(\omega)$ is smooth and bounded. For small $\lambda$, the eigenvalue $\omega_{\rm CIS}$ of $M$ is simple and its distance from the others stays finite.

**The three models without $T_1$.** I treat $\lambda^2Y(\omega)$ as a perturbation of $M$. The left and right eigenvectors of $M$ are both $u$, so whether or not $Y$ is symmetric, the eigenvalue of (10) at fixed $\omega$ is

$$f(\omega)=\omega_{\rm CIS}+\lambda^2u^{\mathsf T}Y(\omega)u+O(\lambda^4).$$

Its slope is $O(\lambda^2)$. For small $\lambda$ the map $f$ is therefore a contraction of the interval and has one fixed point there, at a distance $O(\lambda^2)$ from $\omega_{\rm CIS}$. Replacing $Y(\omega)$ by $Y(\omega_{\rm CIS})$ then changes $f$ at $O(\lambda^4)$, and what remains is (14). Symmetrising $X$ does not change $u^{\mathsf T}Yu$, so the argument holds for ADC(2) as well:

$$\omega_{\rm CIS(D\infty)}=\omega_{\rm CIS(D)}+O(\lambda^4),\qquad \omega_{\rm ADC(2)}=\omega_{\rm CIS(D)}+O(\lambda^4).\tag{15}$$

**CC2.** By (5), $\tilde\Phi=\Phi+\lambda^2[\Phi,T_1^{(2)}]+O(\lambda^3)$. In (3) this changes each coupling block at $O(\lambda^3)$, and hence the folded product at $O(\lambda^4)$. With (4), the term containing $T_2$ also changes at $O(\lambda^4)$. One third-order term is left, from the single commutator in $A_{SS}$:

$$A^{\rm CC2}_{\rm eff}(\omega)=A^\infty_{\rm eff}(\omega)+\lambda^3Z+O(\lambda^4),$$

$$Z_{\mu\nu}=\langle\mu|[[\Phi,T_1^{(2)}],\tau_\nu]|0\rangle=\langle\mu|\Phi\,T_1^{(2)}|\nu\rangle.$$

Of the other three terms in this double commutator, two vanish by Brillouin's theorem and one by rank counting. I repeat the fixed-point argument and use $u_\nu=\delta_{\mu\nu}+O(\lambda)$ to get

$$\omega_{\rm CC2}=\omega_{\rm CIS(D\infty)}+\lambda^3Z_{\mu\mu}+O(\lambda^4).\tag{16}$$

**The common part.** Expanding $\omega_{\rm CIS}$ in (14) by Rayleigh–Schrödinger theory gives, for all four models,

$$\omega=d_\mu+\lambda W_{\mu\mu}+\lambda^2\left[\sum_{\nu\ne\mu}\frac{W_{\mu\nu}^2}{d_\mu-d_\nu}-\sum_\kappa\frac{B_{\mu\kappa}^2}{\Delta_\kappa-d_\mu}+X_{\mu\mu}\right]+O(\lambda^3).\tag{17}$$

This is also the expansion of the full configuration interaction (full CI) excitation energy. In the second-order energy of the level $d_\mu$, the reference contributes nothing by Brillouin's theorem, and the singles and doubles give the two sums in (17). The triples are reached by the part of $\Phi$ that raises the rank by two, $\sum_\kappa\langle\kappa|\Phi|0\rangle\tau_\kappa$. Each $\tau_\kappa|\mu\rangle$ lies $\Delta_\kappa$ above $|\mu\rangle$, so the first-order triples are $\bar T|\mu\rangle$ and contribute $\langle\mu|\Phi\bar T|\mu\rangle$. Subtracting the ground-state term $E_2$ leaves $X_{\mu\mu}$.

Under the premises of this section, then, all four models agree with each other and with full CI through second order. The three without $T_1$ agree with each other through third order. CC2 departs from them in third order by a term linear in the ground-state singles.

## 8. Illustration: a stretched LiF-like bond

**The model.** I represent the bonding pair by two electrons in two orthonormal site orbitals. Site 1 stands for fluorine and site 2 for lithium, each with a core of unit positive charge:

$$H_{\rm site}=\sum_{m=1,2}\left(\alpha_mn_m+U_mn_{m\uparrow}n_{m\downarrow}\right)+V(n_1-1)(n_2-1)-\beta\sum_\sigma\left(a_{1\sigma}^\dagger a_{2\sigma}+a_{2\sigma}^\dagger a_{1\sigma}\right).$$

Here $n_m$ counts the electrons on site $m$, and $V=e^2/(4\pi\epsilon_0R)$ at separation $R$. The assumed parameters are:

- site energies $\alpha_1$ = −17 eV and $\alpha_2$ = −5 eV;
- on-site repulsions $U_1$ = 14 eV and $U_2$ = 5 eV;
- hopping $\beta$ = 0.5 eV at a separation $R$ = 5 Å.

Every number below belongs to this model, not to the real molecule.

The singlets are the ionic state $|I\rangle$ with both electrons on site 1, the covalent state $|C\rangle$, and the reversed ionic state $|J\rangle$. Each ionic state couples to $|C\rangle$ by $-\sqrt2\beta$. Measured from the covalent energy,

$$E_I=\alpha_1+U_1-\alpha_2-V,\qquad E_J=\alpha_2+U_2-\alpha_1-V.$$

The ionic and covalent diagonal energies cross at $R$ = 7.20 Å. At my separation $V$ = 2.88 eV, $E_I$ = −0.880 eV and $E_J$ = 14.1 eV. The full CI ground state has a covalent weight of 0.24.

**Hartree–Fock.** I write $c=\cos\theta$ and $s=\sin\theta$, and take the occupied orbital as $(c,s)$ and the virtual one as $(-s,c)$. In the basis $(I,C,J)$ the reference, the singlet single and the double are

$$|0\rangle=(c^2,\sqrt2sc,s^2),\quad |S\rangle=(-\sqrt2sc,\;c^2-s^2,\;\sqrt2sc),\quad |D\rangle=(s^2,-\sqrt2sc,c^2).$$

The reference energy $E_{\rm HF}=c^4E_I+s^4E_J-4\beta sc$ is stationary when

$$sc\,(s^2E_J-c^2E_I)=\beta\cos2\theta.$$

Its minimum lies at $\theta$ = 0.259 rad, where the covalent weight is $2s^2c^2$ = 0.12. The off-diagonal Fock element between the sites is $-\beta-Vsc$. Written in terms of the two orbital energies it is $-sc\,d$, so the orbital gap is $d=V+\beta/(sc)$, and $\Delta=2d$.

Let $g=E_I+E_J$ and $K=gs^2c^2$. The stationarity condition gives $E_{\rm HF}=K-\beta/(sc)$. Direct evaluation gives $\langle S|H_{\rm site}|S\rangle=2{K}$, and the third diagonal element follows from the trace, which is $g$. In the basis $(0,S,D)$ I find

$$F=\begin{pmatrix}0&0&0\\0&d&0\\0&0&2d\end{pmatrix},\qquad \Phi=\begin{pmatrix}0&0&K\\0&w&b\\K&b&v\end{pmatrix},$$

$$w=K-V,\qquad b=\sqrt{2}{g}sc\cos2\theta,\qquad v=g-2{V}-4{K}.$$

The values are $d$ = 4.90 eV, $K$ = 0.814 eV, $w$ = −2.07 eV, $b$ = 4.03 eV and $v$ = 4.22 eV.

**CC2.** The singlet excitation operator is $\tau=(\tau_\uparrow+\tau_\downarrow)/\sqrt2$. It takes $|0\rangle$ to $|S\rangle$ and $|S\rangle$ to $|D\rangle$. I put $T_1=x\tau$ and $T_2=y\tau^2$, so the spin-orbital singles amplitude is $t_1=x/\sqrt2$.

The ket $e^{T_1}|0\rangle$ is $(1,x,x^2/2)$. The bras $\langle S|e^{-T_1}$ and $\langle D|e^{-T_1}$ are $(-x,1,0)$ and $(x^2/2,-x,1)$. Equations (2) become

$$\Omega_S=d\,x+\lambda\left[wx+\tfrac12bx^2-\tfrac12Kx^3+(b-Kx)y\right]=0,$$

$$\Omega_D=2d\,y+\lambda\left[K+bx+\left(\tfrac12v-w\right)x^2-\tfrac12bx^3+\tfrac14Kx^4\right]=0.$$

I eliminate $y$ with the second equation and take the root of the first in $0<x<1/2$. The Jacobian has the elements

$$A_{SS}=d+\lambda\left(w+bx-\tfrac{3}{2}Kx^2-Ky\right),\qquad A_{SD}=\lambda(b-Kx),$$

$$A_{DS}=\lambda\left[b+(v-2w)x-\tfrac{3}{2}bx^2+Kx^3\right].$$

The folded equation (6) is a quadratic in $\omega$, with the lower root

$$\omega=\tfrac12(A_{SS}+2d)-\sqrt{\tfrac14(2d-A_{SS})^2+A_{SD}A_{DS}}.$$

**The models without $T_1$.** At $x=0$ I have $y=-\lambda K/(2d)$ and $X=K^2/(2d)$. With two electrons $X$ is symmetric, so CIS(D∞) and ADC(2) coincide. Both solve $\omega=f(\omega)$ with

$$f(\omega)=d+\lambda w+\lambda^2\left[\frac{K^2}{2d}-\frac{b^2}{2d-\omega}\right],$$

while $\omega_{\rm CIS}=d+\lambda w$ and $\omega_{\rm CIS(D)}=f(\omega_{\rm CIS})$. Full CI is the diagonalisation of $F+\lambda\Phi$. The table gives the CC2 amplitude and the lowest singlet excitation energy in eV.

| $\lambda$ | $t_1$ | CIS | CIS(D) | CIS(D∞), ADC(2) | CC2 | full CI |
|---|---|---|---|---|---|---|
| 1/4 | 0.0035 | 4.380 | 4.197 | 4.203 | 4.206 | 4.231 |
| 1/2 | 0.0170 | 3.864 | 3.195 | 3.259 | 3.279 | 3.404 |
| 1 | 0.1661 | 2.831 | 0.564 | 1.041 | 1.307 | 1.646 |

**Weak coupling.** Equation (5) gives $x^{(2)}=bK/(2d^2)$, so the coefficient in (16) is $Z=bx^{(2)}$ = 0.276 eV. For the difference in (15), I multiply the leading slope of $f$, which is $-\lambda^2b^2/d^2$, by $\omega_{\rm CIS}-\omega_{\rm ADC(2)}$:

$$\omega_{\rm CIS(D)}-\omega_{\rm ADC(2)}=\lambda^4\,\frac{b^2\left(K^2/2-b^2\right)}{d^3}+O(\lambda^5).$$

This coefficient is −2.20 eV. At $\lambda$ = 0.01, the computed difference between CC2 and ADC(2) is 0.990 times its third-order term. The difference between CIS(D) and ADC(2) is 0.987 times its fourth-order term.

**Full coupling.** At $\lambda=1$ the converged amplitude $x$ = 0.235 is more than three times $x^{(2)}$ = 0.0684. Equation (7) accounts for an enhancement of this size: the folded matrix at zero frequency is $f(0)$ = 1.24 eV, against $d$ = 4.90 eV, and the Newton step gives $x$ = 0.271.

Relative to ADC(2), the singles raise $A_{SS}$ by 0.976 eV, more than three times $Z$. They also enlarge the subtracted term $A_{SD}A_{DS}/(2d-\omega)$, taken at each model's own root, by 0.710 eV. The gap of 0.266 eV between CC2 and ADC(2) is the difference of these two shifts, each more than twice as large as the gap itself.

CIS(D) lies 0.477 eV below ADC(2), and this sign follows from the fold. The function $f$ decreases for $\omega<2d$, and $\omega_{\rm CIS}$ lies between the fixed point and $2d$, so the first iterate falls below the fixed point.

In this model, with $t_1$ = 0.17, methods that share the expansion (17) lie below the full CI excitation energy by 0.34 eV (CC2), 0.60 eV (CIS(D∞) and ADC(2)) and 1.08 eV (CIS(D)).